Nuclear-spin statistical weights from one character

The nuclear-spin statistical weight of a rovibronic level is the number of physical states that can be built on it when the nuclear spins are included and the exchange symmetry of identical nuclei is imposed. We obtain the weights of all species of a molecular symmetry group by reducing a single character.

1. Premises and conventions

(a) Operations. A permutation P of identical nuclei relabels their space and spin coordinates together. The inversion E* reverses the positions of all nuclei and electrons through the centre of mass and leaves spins unchanged. It commutes with every P, and its square is the identity E. We write P* = PE*; a star never means complex conjugation here. All the P and P* together form the complete group Gc.

(b) Hamiltonian. The molecule is isolated. Its rovibronic Hamiltonian H contains no nuclear spin and commutes with Gc and with rotations in space. Rovibronic functions are taken to be antisymmetric in the electrons already. The operations of Gc commute with rotations, so we can hold the rovibronic angular momentum J and its space-fixed projection M fixed throughout.

(c) Spin space. Nucleus k has spin I_k. The nuclear-spin space S is spanned by the product functions |m₁, …, m_N⟩ with m_k = −I_k, …, I_k.

(d) Symmetrisation postulate. Exchanging two identical nuclei of spin I multiplies a physical state by (−1)^(2I). States of both parities are admitted.

(e) Feasibility. The molecular symmetry group G is the subgroup of Gc made of the feasible operations. These carry a chosen labelled form of the molecule into a form that it can reach by rotation, vibration or the tunnelling retained in the model. A level of the chosen form spans a space V that carries an irreducible representation Γ of G, its rovibronic species, with dimension d_Γ and character χ_Γ.

(f) Copies. Choose one element g_j from each left coset of G in Gc, with g₁ = E and j = 1, …, r, where r = |Gc|/|G|. We take the spaces g_jV to be linearly independent and not coupled by H. They have the same energy by (b), and the whole level is their direct sum Vc.

The weight w(Γ) is defined as the dimension of the subspace of Vc ⊗ S that obeys (d). It counts the states of the whole multiplet, so it is not multiplied by d_Γ again. With all values of M included, the level holds (2J + 1)w(Γ) states.

2. The sign of a permutation

Write P as a product of disjoint cycles, labelled a. Cycle a moves n_a identical nuclei of spin I_a, and a nucleus that stays in place counts as a cycle with n_a = 1. A cycle of length n is a product of n − 1 exchanges:

(1 2 … n) = (1 2)(2 3)…(n−1 n).

Applying (d) to each exchange, a physical state Ψ obeys PΨ = ε(P)Ψ with

ε(P) = ∏_a (−1)^(2I_a(n_a − 1)).    (1)

This is the sign of the permutation that P performs on the nuclei of half-integer spin, so ε(PQ) = ε(P)ε(Q).

Since E* commutes with every P, it maps the physical subspace into itself. Its square is E, so that subspace splits into parts of parity p = +1 and p = −1. A physical state of parity p obeys xΨ = λ_p(x)Ψ for every x in Gc, where

λ_p(P) = ε(P),    λ_p(P*) = p ε(P).    (2)

Each λ_p is a one-dimensional representation of Gc with values ±1. If w_p(Γ) is the number of independent states of parity p, then w = w₊ + w₋.

3. From the complete group to the molecular symmetry group

Postulate (d) concerns all permutations, feasible or not, so we must show that the count can be done within G. Put W = V ⊗ S. Every operation maps S onto itself, so Vc ⊗ S is the direct sum of the spaces g_jW. Any vector in it has a unique expansion

Ψ = Σ_j g_j ψ_j,    with each ψ_j in W.

For x in Gc we can write x g_j = g_k h with h in G. Hence x sends the summand g_jW onto g_kW, and the map j → k is a permutation of the summands.

Suppose that Ψ transforms as λ_p. An element h of G maps W onto itself and permutes the other summands among themselves. Comparing the components in W of hΨ = λ_p(h)Ψ, and writing ψ for ψ₁, gives

hψ = λ_p(h)ψ    for all h in G.    (3)

Next compare the components in g_jW of g_jΨ = λ_p(g_j)Ψ. This gives g_jψ = λ_p(g_j) g_jψ_j. As λ_p = ±1, it follows that ψ_j = λ_p(g_j)ψ, so ψ determines the whole state:

Ψ = Σ_j λ_p(g_j) g_j ψ.    (4)

Conversely, take any ψ that obeys (3) and form (4). The operation x turns term j into λ_p(g_j)λ_p(h) g_kψ. From x g_j = g_k h and λ_p = ±1 we have λ_p(g_j)λ_p(h) = λ_p(x)λ_p(g_k). Term j therefore becomes λ_p(x) times term k, and summing gives xΨ = λ_p(x)Ψ.

Equation (4) is thus a one-to-one linear correspondence between the solutions of (3) and the physical states of parity p. The number w_p is the dimension of the solution space of (3), and the number of copies r has dropped out.

4. Counting with a projector

On W define

Π_p = (1/|G|) Σ_g λ_p(g) g,

where g runs over G. Multiplying by h and renaming hg as the summation variable gives hΠ_p = λ_p(h)Π_p, so every vector in the image of Π_p solves (3). If ψ solves (3), each term of the sum returns λ_p(g)²ψ = ψ, so Π_pψ = ψ. Hence Π_p is a projector onto the solution space, and its trace is the dimension of that space.

The trace of an operation on a tensor product is the product of its traces on the factors. With χ_S the character of the spin space,

w_p(Γ) = (1/|G|) Σ_g λ_p(g) χ_Γ(g) χ_S(g).    (5)

5. The character of the spin space

A permutation P sends each product function |m₁, …, m_N⟩ to another product function with coefficient 1. Its trace is therefore the number of product functions that it leaves unchanged. Being unchanged is equivalent to having the same m on all nuclei within each cycle. Cycle a offers 2I_a + 1 choices of this common value, whatever its length, and different cycles are independent. Since E* leaves spins unchanged,

χ_S(P) = χ_S(P*) = ∏_a (2I_a + 1).    (6)

6. The character formula

Add (5) for the two parities. By (2), λ₊ + λ₋ equals 2ε(P) on a permutation P and 0 on a starred operation P*. Inserting (1) and (6) gives

w(Γ) = (1/|G|) Σ_g χ_Γ(g) χ(g),    (7)

with

χ(P) = 2 ∏_a (2I_a + 1)(−1)^(2I_a(n_a − 1)),
χ(P*) = 0.    (8)

The product runs over all cycles of P, including those of length 1.

The function χ = (λ₊ + λ₋)χ_S is the character of the representation (λ₊ ⊕ λ₋) ⊗ S of G. Both χ and w are real, so taking the complex conjugate of (7) replaces χ_Γ by its conjugate and changes nothing else. By the orthogonality of characters, that conjugated sum is the multiplicity of Γ in χ. We have shown that, under premises (a) to (f),

χ = Σ_Γ w(Γ) χ_Γ.    (9)

The species that occur in the reduction of χ are the allowed rovibronic species, and their multiplicities are their statistical weights. A species that does not occur supports no physical state.

7. Two consequences

Evaluating (9) at the identity, where every nucleus is its own cycle, gives the sum rule

Σ_Γ d_Γ w(Γ) = 2 ∏_k (2I_k + 1).    (10)

The second consequence holds when E* itself belongs to G. It commutes with all of G, so by Schur's lemma it acts on V as a number, the parity of Γ. It acts on S as the identity. Condition (3) with h = E* then has no nonzero solution for the opposite parity, and the whole weight belongs to the parity of Γ.

In this case G is the direct product of its permutation subgroup K with {E, E*}. The factor 2 in (8) cancels against |G| = 2|K| in (7). Because χ vanishes on starred operations, two species that agree on K and differ in parity have equal weights.

8. Illustration: C₆H₆ in D6h(M)

Take six protons of spin 1/2 and six carbon nuclei of spin 0 as given. The assumed model is a planar regular hexagon of CH units, numbered 1 to 6 around the ring. Its feasible operations are the 12 permutations of the units that keep neighbours adjacent, each with or without E*. They form D6h(M), of order 24, with K isomorphic to D6.

Each permutation moves carbons and protons alike. A carbon cycle contributes a factor 1 to (8). A proton cycle contributes +2 if its length is odd and −2 if it is even. The six classes of K are listed below, with the number of elements in front of each name.

E: six cycles of length 1
    χ_S = 64, ε = +1, χ = 128
2C₆, such as (1 2 3 4 5 6): one cycle of length 6
    χ_S = 2, ε = −1, χ = -4
2C₃, such as (1 3 5)(2 4 6): two cycles of length 3
    χ_S = 4, ε = +1, χ = 8
C₂, which is (1 4)(2 5)(3 6): three cycles of length 2
    χ_S = 8, ε = −1, χ = -16
3C₂′, such as (2 6)(3 5): two cycles of length 2 and two of length 1
    χ_S = 16, ε = +1, χ = 32
3C₂″, such as (1 4)(2 3)(5 6): three cycles of length 2
    χ_S = 8, ε = −1, χ = -16

On the six starred classes χ = 0. The species labels are fixed by the character table of K, in which B₁ is symmetric under the class C₂′ that leaves two units in place:

        E    2C₆   2C₃   C₂   3C₂′  3C₂″
A₁      1     1     1     1     1     1
A₂      1     1     1     1    −1    −1
B₁      1    −1     1    −1     1    −1
B₂      1    −1     1    −1    −1     1
E₁      2     1    −1    −2     0     0
E₂      2    −1    −1     2     0     0

Each row gives two species of D6h(M). They are labelled g or u according as (1 4)(2 5)(3 6)* acts as +1 or −1. This operation is the product of C₂ and E*. The g species therefore has even parity for A₁, A₂ and E₂, where C₂ acts as +1, and odd parity for B₁, B₂ and E₁, where C₂ acts as −1.

For A₁g or A₁u, equation (7) reads

w = [128 + 2(-4) + 2(8) + (-16) + 3(32) + 3(-16)]/24 = 7.

The same sum with the other rows completes the reduction:

Even parity    Odd parity    Weight of each
A₁g            A₁u           7
A₂g            A₂u           3
B₁u            B₁g           13
B₂u            B₂g           1
E₁u            E₁g           11
E₂g            E₂u           9

Summing d_Γ w(Γ) over both columns of species gives 128, which equals 2 × 2⁶ as (10) requires. Every weight is positive, so all twelve rovibronic species are allowed in this model. At equal J, a B₁g level holds 13 times as many physical states as a B₂g level.